Oxygen s Mixing in the s-like Conduction Minimum of Rocksalt Oxides

Q: I picture the conduction minimum of an oxide such as CdO as a purely metallic state. It is s-like and sits at zone centre, where parity forbids any mixing with oxygen p. With oxygen p gone, what is left but metal s?

A: Your parity statement is right for rocksalt. At k = 0 every cell carries the same phase. Invert the crystal about a metal site. Each oxygen site goes to another oxygen site, and each p orbital changes sign, so the Bloch sum of oxygen p orbitals is odd. The sum of metal s orbitals is even. The Hamiltonian H is unchanged by inversion, so

⟨metal s|H|O p⟩ = −⟨metal s|H|O p⟩ = 0.

This uses no nearest-neighbour approximation. But oxygen has s orbitals too. Apply the same inversion to their Bloch sum.

Q: It goes into itself, so it is even. Parity doesn't forbid that mixing. But O 2s lies far down in energy. Does the coupling amount to anything?

A: Let us calculate it in a small model: one metal s orbital, one O 2s and three O 2p per cell, taken as mutually orthogonal. The metal–oxygen distance is d = a/2, with a the cubic lattice constant. Energies are in eV, measured from the O 2p level, so E_p = 0. Take s orbitals positive in the bond region; the hopping V_ss between them is then negative. Each metal has six oxygen neighbours, at ±d along the three axes. Adding their phases gives

H_ss(k) = V_ss Σ_i (e^{ik_i d} + e^{−ik_i d}) = 2V_ss Σ_i cos(k_i d).

For p_x only the two neighbours along x contribute, with opposite signs because the orbital is odd:

H_sp,x(k) = V_sp (e^{ik_x d} − e^{−ik_x d}) = 2i V_sp sin(k_x d).

At k = 0 the p coupling vanishes, as you said. The s coupling does the opposite. All six bonds add:

U = H_ss(0) = 6V_ss.

Q: So one modest hopping is multiplied by six. What does that do to the energy?

A: Let e_M be the metal s level at zone centre, including hopping V_mm between the twelve nearest metal sites:

e_M = E_M + 12V_mm.

With E_Os the O 2s level, the two-state secular equation is

(e_M − E)(E_Os − E) = U².

Expanding gives E² − (e_M + E_Os)E + e_M E_Os − U² = 0. Define D = e_M − E_Os. Since (e_M + E_Os)² − 4e_M E_Os = D², the roots are

E = (e_M + E_Os ± R)/2, R = √(D² + 4U²).

The conduction state is the upper root, E_c. I take round parameters in the rough regime of CdO: a = 0.47 nm, E_M = 4, E_Os = −17, V_ss = −0.8, V_sp = 1.3 and V_mm = −0.25 eV. Then

e_M = 4 − 3 = 1 eV, D = 18 eV, U = −4.8 eV,

R = √(324 + 92.16) = 20.4 eV,

E_c = (1 − 17 + 20.4)/2 = 2.2 eV.

The metal level alone would be at 1.0 eV. Oxygen 2s has pushed it up by 1.2 eV.

Q: That is a large shift from a level 18 eV away. How much oxygen is in the state itself?

A: Write the state as c_M|metal s⟩ + c_O|O 2s⟩. The oxygen row of the eigenvalue equation reads

U c_M + E_Os c_O = E_c c_O,

so

c_O/c_M = U/(E_c − E_Os) = −4.8/19.2 = −0.25.

The oxygen weight w = c_O² follows from normalization:

w = 0.0625/(1 + 0.0625) = 0.059.

For the general formula, use E_c − E_Os = (R + D)/2 and U² = (R − D)(R + D)/4:

w = U²/[U² + (R + D)²/4] = (R − D)/[(R − D) + (R + D)] = (1 − D/R)/2.

So the state is about 94% metal s and 6% O 2s. "Mostly metal s" is a fair description in this model; "purely metallic" is not. For |U| much smaller than D, the push tends to U²/D and the weight to U²/D². The push is first order in 1/D and the weight second order, which is why a small weight can accompany a large shift.

There is a second way to read the weight. Differentiate E_c with respect to E_Os at fixed e_M and U. Since dD/dE_Os = −1,

dE_c/dE_Os = 1/2 − D/(2R) = w.

Moving the O 2s level numerically and rediagonalizing gives a slope of 0.0588, equal to the weight.

Q: You get a negative coefficient ratio. Couldn't I reverse the sign of the oxygen orbital and make it positive?

A: You could, but V_ss would become positive as well, and the wave function in space would be the same. With both orbitals positive between the atoms, the upper state is their difference. That is what antibonding means here.

The sign change also has a reason that needs no atomic orbitals. Take one electron in a bounded, local, periodic potential V. At k = 0 the Hamiltonian is real, so its states can be chosen real. Let ψ₀ be the lowest one. Replacing ψ₀ by |ψ₀| leaves both the kinetic and the potential energy unchanged, so |ψ₀| is also a lowest state. Now apply e^{−tH} with t > 0. It can be built from many short steps of diffusion and of multiplication by positive factors e^{−V δt}. Diffusion spreads a nonnegative function everywhere, so the result is strictly positive. But the result is just |ψ₀| times a positive number. Hence ψ₀ has no zeros. Any higher state ψ obeys

∫ ψ₀ψ d³r = 0,

and with ψ₀ > 0 this is possible only if ψ changes sign.

Q: That says there is a sign change, but not that it lies between metal and oxygen.

A: Correct; the location needs a calculation. Put attractive Gaussian wells on a rocksalt lattice with the same a: 15 eV deep and 0.08 nm wide on metal sites, 60 eV deep and 0.06 nm wide on oxygen sites, the width being the standard deviation. Diagonalize at zone centre in 531 plane waves and take the two lowest states with full cubic symmetry.

The lower one stays positive along the whole bond. The upper one changes sign once on the bond, 0.092 nm from oxygen, out of a bond length of 0.235 nm. Its value at the centre of the oxygen well is −2.0 times that at the centre of the metal well. This is a ratio of values at two points, not of orbital weights, so it should not be compared with −0.25. These wells are not a potential for CdO, and I do not identify the upper state with CdO's conduction minimum: here it is the second-lowest state at zone centre, below any p-like state, whereas an oxide conduction minimum lies above O 2p. They show a sign change between metal and oxygen without an orbital basis. By itself it does not prove a metal–oxygen bond: with the metal wells removed, the sign change remains, 0.088 nm from oxygen. It comes from orthogonality to the lower state, which is concentrated on oxygen.

Q: Then the oxygen s mixing must also be what gives this band its wide dispersion and light electrons.

A: Expand the band about k = 0 and see. For small k, cos(k_i d) ≈ 1 − k_i²d²/2, so

H_ss ≈ 6V_ss − V_ss k²d² = U + |V_ss|k²d².

The coupling becomes weaker away from zone centre. Its first-order effect on the energy is 2c_M c_O|V_ss|k²d². The coefficients have opposite signs, and 2|c_M c_O| = 2√(w(1 − w)) = 2|U|/R, so the contribution is

−(2|U|/R)|V_ss|k²d².

It is negative. Oxygen s lifts the energy most at k = 0, so this term by itself would make zone centre a maximum.

Q: What makes it a minimum, then?

A: Two other terms. The twelve metal neighbours give 4V_mm[cos(k_x d)cos(k_y d) + two similar products]. Each k_i² appears in two of the three products, so the small-k form is 12V_mm − 4V_mm k²d². Since V_mm is negative, the energy rises by 4|V_mm|k²d² times the metal weight 1 − w.

The other term comes from the oxygen p orbitals you had excluded. Away from k = 0 they couple to the state with amplitude c_M · 2iV_sp k_i d. They lie below it, so they push it up in second order:

4(1 − w)V_sp²k²d²/(E_c − E_p).

The remaining coupling, to the bonding s state, is itself of order k² and affects the energy only at order k⁴. Altogether

ħ²/(2m) = d²[4(1 − w)|V_mm| + 4(1 − w)V_sp²/(E_c − E_p) − 2|U||V_ss|/R].

The three terms in the bracket are 0.941, 2.892 and −0.376 eV, with sum 3.457 eV. With ħ²/(2m_e) = 0.0381 eV nm²,

m/m_e = 0.0381/(0.235² × 3.457) = 0.20.

In this model the light mass owes most to oxygen p mixing near zone centre, even though that mixing is zero at zone centre.

Q: And if I switch off V_ss, keeping the other parameters, the electrons get lighter?

A: In this model, yes. Then w = 0 and E_c falls to 1.0 eV. The bracket becomes 1 + 4 × 1.69/1.0 = 7.76 eV, and the mass 0.0381/(0.235² × 7.76) = 0.09 electron masses. Oxygen s makes the electron heavier in three ways: through its own negative term, by widening the separation from O 2p, which weakens the p term, and by lowering the metal weight 1 − w, which multiplies both positive terms.

A positive curvature also doesn't guarantee the lowest energy in the whole zone. With the parameters as given, X is at 5.1 eV and L at 6.9 eV, well above 2.2 eV. A grid of 13 values of each k_i from 0 to π/d finds nothing lower than zone centre; the other signs of k_i follow by symmetry. Now remove V_mm while holding e_M at 1.0 eV. Zone centre stays at 2.2 eV, but X drops to 1.1 eV. At X the sum of cosines is −1 + 1 + 1 = 1, so oxygen s pushes with only 2V_ss, and the p coupling is zero because sin π = 0. Direct metal–metal hopping is therefore needed for a zone-centre minimum with these other parameters.

Q: Is there a point where your oxygen s mixing disappears and p takes over?

A: L is such a point. There k_i d = π/2 for all three components, so every cosine vanishes: no O 2s coupling, and no metal–metal term. Every sine is 1, and metal s couples to the p combination along [111] with strength 2√3 V_sp = 4.50 eV. The upper root is

E_L = 4/2 + √(4/2 × 4/2 + 4.50²) = 6.9 eV.

At zone centre the oxygen part of the state is all s; at L it is all p.

Q: In a transparent conductor the band is filled well above its bottom. Does the zone-centre composition still describe the electrons that carry current?

A: Not well at high doping. Second-order theory gives a p amplitude equal to the coupling divided by E_c − E_p, so to leading order

w_p = 4(1 − w)V_sp²k²d²/(E_c − E_p)² = (2.892/2.2)(kd)² = 1.31(kd)².

Take 10²⁰ electrons per cm³ and a spherical Fermi surface. The Fermi wave number is k_F = (3π²n)^{1/3} = 1.44 nm⁻¹, so k_F d = 0.337 and the leading-order weight is 0.15. Full diagonalization along [100] gives 0.098, so the leading-order value is about 50% too high relative to the full one. The O 2s weight there is 0.050. At the Fermi level the oxygen content is more p than s.

The filling energy is 0.34 eV along [100] and 0.35 eV along [111]. The parabolic formula gives 0.39 eV, about 15% above either. At 300 K, kT is 0.026 eV, so this electron gas is degenerate.

Q: My original argument used parity. Does it carry over to SnO₂, In₂O₃ or an amorphous oxide?

A: Not as it stands. It needs oxygen to sit at an inversion centre. In rutile SnO₂ inversion exchanges oxygen atoms in pairs. Take p_x on atom 1 minus p_x on atom 2. Inversion turns p_x(1) into −p_x(2), and p_x(2) into −p_x(1), so the difference is even. Parity then does not forbid its mixing with metal s.

A local rule is more useful. Let the metal s orbitals around one oxygen have equal amplitude and phase. Their nearest-neighbour coupling to its p orbitals is the vector sum of the bond directions, each multiplied by its hopping. Six octahedral bonds cancel in pairs. Four ideal tetrahedral bonds also sum to zero, though that site has no inversion centre. For three equal bonds with metal–oxygen–metal angle t, the squared length of the sum of unit vectors is 3 + 6cos t, so the coupling is

V_sp √(3 + 6cos t).

It vanishes for a planar site with t = 120°. For a pyramidal site with t = 110° it is 1.3 × √0.948 = 1.27 eV, almost a full single-bond hopping. Turning this into an oxygen p weight would need the rest of the network, but it shows that p mixing at such sites cannot be dismissed.

Q: Even rocksalt isn't perfectly symmetric at room temperature. Do vibrations bring the p mixing back?

A: They do. In this model the p weight they bring stays below the O 2s weight, by a margin that depends on how the atoms move. Shift the oxygen sublattice by u along x, and let hoppings vary as length^(−n). The two bonds along x have hoppings V_sp(1 ∓ nu/d) and opposite directions, so together they give −2nV_sp u/d. The four transverse bonds tilt, each gaining a component u/d along x, and give +4V_sp u/d. To first order

coupling = (4 − 2n)V_sp u/d.

For n = 2 this cancels, an accident of the inverse-square law and of the rigid shift, not a symmetry. I take n = 3. For u, use one oscillator with quantum E_ph = 0.030 eV, a trial value, and the reduced mass μ of a Cd–O pair, 14 atomic mass units:

u² = [ħ²/(2μE_ph)] coth(E_ph/2kT).

At 300 K the root-mean-square u is 0.0098 nm. Take it as a frozen shift along one axis. The s–p coupling then has magnitude 0.11 eV, and diagonalization gives a p weight of 0.0024, against 0.059 for O 2s. This counts only one rigid shift along one axis. Shifts of this size along all three axes at once give 0.0061. Independent random displacements of all atoms in a 216-atom cell, with V_mm fixed and the same root-mean-square relative displacement, give about 0.007 if u² is shared in inverse proportion to mass and about 0.017 if it is shared equally; for n = 2 the same cases give 0.002 and 0.008 rather than zero. So 0.0024 understates the total effect of vibrations several times over.

Q: How far should I trust that 6% for real CdO?

A: As an illustration, not as a value for CdO. It follows from the levels and hoppings I chose, above all V_ss and the depth of O 2s. CdO has the rocksalt structure, with a lattice constant near 0.47 nm, a direct gap roughly a little above 2 eV and an electron mass of roughly 0.2. I chose parameters in that regime, so the resemblance of 2.2 eV and 0.20 is no evidence for the model. Electron densities of 10²⁰ cm⁻³ and above are typical of its use as a transparent conductor, which breaks the assumption that electrons sit at k = 0. At the Fermi wave number for 10²⁰ cm⁻³, the O 2p weight in this model is about 0.10 instead of zero. The model also omits the mixing of Cd 4d with O 2p. Parity forbids that mixing at zone centre but not at general k, so it can raise the valence band away from zone centre, and 2.2 eV should not be read as the smallest gap.

Higher oxygen orbitals matter as well. A trial O 3s level at 15 eV, with hopping −0.5 eV per bond, pushes the edge down by 0.63 eV and so undoes about half of the O 2s push. The O 2s weight hardly changes, at 0.060, but 0.045 of O 3s is added. Those two parameters are guesses, so this shows sensitivity and is not a correction to apply.

Q: And does the percentage depend on how I divide the electron between atoms?

A: It does. I assumed orthogonal orbitals, while atomic orbitals overlap. Suppose each bond has overlap 0.05, so the Bloch sums overlap by S = 6 × 0.05 = 0.30. Keep the energies fixed and rewrite the same state in overlapping orbitals, with coefficients b_M and b_O. This needs a rule connecting the two sets of orbitals. I take the orthogonal ones to be the symmetrically orthogonalized form of the overlapping ones, which means

b_M + b_O = (c_M + c_O)/√(1 + S), b_M − b_O = (c_M − c_O)/√(1 − S).

With c_M = 0.970 and c_O = −0.243 this gives b_M = 1.04 and b_O = −0.406. The squared oxygen coefficient b_O² is then 0.165, and the overlap population 2b_M b_O S is −0.254. Mulliken's rule gives half of the overlap population to each atom, so oxygen gets

0.165 − 0.127 = 0.038.

The same state can thus be assigned 0.038, 0.059 or 0.165 of oxygen s, depending on the definition. The overlap population is negative in this example, as it should be for an antibonding state.

Q: Then I should keep the parity argument, but draw a narrower conclusion: at zone centre in rocksalt it removes oxygen p, not oxygen.

A: Yes. And when you quote an oxygen fraction, say at which k and by which definition. The numerical output below lists most of the values used here.

Table of computed values

```
lattice constant a = 0.470 nm; bond d = 0.235 nm
levels: metal s 4.00, O 2s -17.00, O 2p 0.00 eV
hoppings: ss -0.80, sp 1.30, mm -0.25 eV
metal Bloch level at zone centre = 1.000 eV
level separation D = 18.000 eV
total s-s coupling U = -4.800 eV
conduction edge = 2.2000 eV above O 2p
upward push by O 2s = 1.2000 eV
O 2s weight = 0.0588; metal s weight = 0.9412
coefficient ratio O 2s / metal s = -0.2500
O 2p weight at zone centre = 0.0e+00
dE_c/dE_Os by finite difference = 0.0588
curvature term, metal-metal = 0.9412 eV
curvature term, O 2p = 2.8920 eV
curvature term, O 2s = -0.3765 eV
effective mass = 0.1996 electron masses
conduction energy at X = 5.116 eV; at L = 6.927 eV
no mm hopping, fixed e_M: centre = 2.200 eV
no mm hopping, fixed e_M: X = 1.141 eV
plane waves used = 531
metal well: depth 15.0 eV, width 0.080 nm
oxygen well: depth 60.0 eV, width 0.060 nm
lower symmetric wave, O/metal value = 14.721
upper symmetric wave, O/metal value = -1.987
its sign change lies 0.0917 nm from oxygen
its O p projection, ideal lattice = 3.3e-28
its O p projection, O moved 0.010 nm = 2.96e-04
bond overlap = 0.050; Bloch overlap = 0.300
Mulliken O 2s weight = 0.0375
net squared O 2s coefficient = 0.1645
overlap population = -0.2540
trial O 3s: level 15.0 eV, hopping -0.50 eV
edge shift from O 3s = -0.629 eV
with O 3s: O 2s weight = 0.0598
with O 3s: O 3s weight = 0.0447
temperature = 300 K; kT = 0.0259 eV
trial phonon energy = 0.030 eV
rms relative displacement = 0.00976 nm
s-p coupling at that shift, n=3 = -0.1105 eV
O 2p weight at that shift, n=3 = 0.00235
pyramidal O, M-O-M angle = 110.0 degrees
pyramidal O, s-p coupling = 1.266 eV
electron density = 1.0e+20 cm^-3
Fermi wave number = 1.4360 nm^-1
parabolic filling energy = 0.3936 eV
band filling energy along [100] = 0.3398 eV
band filling energy along [111] = 0.3456 eV
O 2p weight at Fermi wave number, [100] = 0.0979
O 2s weight there = 0.0495
```
